# Permutationally invariant polynomials in Morse variables for A2B and A3 molecules: a program that tests the result

```python
# Result under test: the polynomials in Morse variables y_ij = exp(-r_ij/a_ij)
# (with equal ranges a_ij for like pairs of atoms) that are invariant under
# exchange of like atoms are generated freely by
#   A2B: y12, y13+y23, y13*y23        (atoms 1,2 = A, atom 3 = B)
#   A3 : e1, e2, e3, the elementary symmetric polynomials of the three y.
# Molien series M(t) = (1/|G|) sum_g 1/det(1-t g) counts invariants by degree t^d.
# A primary or secondary invariant is stored as (degree, values at sample points).
# A2B2 is a contrast case with a nontrivial secondary invariant.
import itertools
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from pyscf import gto, scf, fci, lib

lib.num_threads(1)
rng = np.random.default_rng(7)
t = sp.symbols("t")


def pair_permutations(labels):
    """Distance permutations induced by all exchanges of like atoms."""
    n = len(labels)
    pairs = list(itertools.combinations(range(n), 2))
    images = []
    for p in itertools.permutations(range(n)):
        if all(labels[p[i]] == labels[i] for i in range(n)):
            images.append([pairs.index(tuple(sorted((p[i], p[j]))))
                           for i, j in pairs])
    return images


def molien(images):
    n = len(images[0])
    total = 0
    for g in images:
        matrix = sp.zeros(n, n)
        for i, j in enumerate(g):
            matrix[j, i] = 1
        total += 1 / (sp.eye(n) - t * matrix).det()
    return sp.factor(sp.together(total / len(images)))


def exponents(n, degree):
    if n == 1:
        yield (degree,)
        return
    for k in range(degree + 1):
        for rest in exponents(n - 1, degree - k):
            yield (k,) + rest


def orbit_count(images, degree):
    """Number of invariants of one degree = number of orbits of monomials."""
    n = len(images[0])
    return len({min(tuple(e[i] for i in g) for g in images)
                for e in exponents(n, degree)})


def module_basis(primaries, secondaries, wanted):
    """Columns: secondary times monomial in primaries, total degree in wanted."""
    top = max(wanted)
    columns = []
    for powers in itertools.product(*[range(top // d + 1) for d, _ in primaries]):
        base = sum(k * d for k, (d, _) in zip(powers, primaries))
        for e, sec in secondaries:
            if base + e in wanted:
                col = sec.copy()
                for k, (_, value) in zip(powers, primaries):
                    if k:
                        col = col * value**k
                columns.append(col)
    return np.array(columns).T


def inv_a2b(y):
    x, b, c = y.T
    return [(1, x), (1, b + c), (2, b * c)], [(0, np.ones(len(y)))]


def inv_a3(y):
    a, b, c = y.T
    return ([(1, a + b + c), (2, a*b + a*c + b*c), (3, a*b*c)],
            [(0, np.ones(len(y)))])


def inv_a3_other(y):
    prim, sec = inv_a3(y)
    e3 = prim[2][1]
    return prim[:2] + [(6, e3**2)], sec + [(3, e3)]


def inv_a2b2(y):
    aa, p, q, r, s, bb = y.T
    u, v, w = p + q - r - s, p - q + r - s, p - q - r + s
    return ([(1, aa), (1, bb), (1, p + q + r + s), (2, u*u), (2, v*v), (2, w*w)],
            [(0, np.ones(len(y))), (3, u*v*w)])


def unrestricted(y):
    return [(1, col) for col in y.T], [(0, np.ones(len(y)))]


# ---- Molien series, generation, independence, reflections -------------------
cases = [("A2B", "AAB", inv_a2b), ("A3", "AAA", inv_a3),
         ("A3, e3^2 as primary", "AAA", inv_a3_other), ("A2B2", "AABB", inv_a2b2)]
for name, labels, invariants in cases:
    images = pair_permutations(labels)
    n = len(images[0])
    series = molien(images)
    points = rng.uniform(-1, 1, (400, n))
    prim, sec = invariants(points)
    d = [deg for deg, _ in prim]
    e = [deg for deg, _ in sec]
    denominator = sp.prod([1 - t**k for k in d])
    assert sp.cancel(series * denominator - sum(t**k for k in e)) == 0
    taylor = sp.series(series, t, 0, 7).removeO()
    counts = []
    for degree in range(7):
        columns = module_basis(prim, sec, {degree})
        number = orbit_count(images, degree)
        assert taylor.coeff(t, degree) == number == columns.shape[1]
        scaled = columns / np.linalg.norm(columns, axis=0)
        assert np.linalg.matrix_rank(scaled) == number
        for g in images:
            moved = module_basis(*invariants(points[:, g]), {degree})
            assert np.allclose(moved, columns, atol=1e-10)
        counts.append(number)
    reflections = sum(np.linalg.matrix_rank(np.eye(n) - np.eye(n)[g]) == 1
                      for g in images)
    assert len(e) * len(images) == np.prod(d)
    assert reflections * len(e) == len(e) * sum(k - 1 for k in d) - 2 * sum(e)
    print(f"{name}: group order {len(images)}, reflections {reflections}")
    print(f"  primary degrees {d}, secondary degrees {e}")
    print(f"  invariants of degree 0..6: {counts}")

# ---- Jacobians and a rewriting identity --------------------------------------
a, b, c = sp.symbols("a b c")
e1, e2, e3 = a + b + c, a*b + a*c + b*c, a*b*c
jac3 = sp.Matrix([e1, e2, e3]).jacobian([a, b, c]).det()
jac2 = sp.Matrix([a, b + c, b*c]).jacobian([a, b, c]).det()
assert sp.expand(jac3 - (a - b)*(a - c)*(b - c)) == 0
assert sp.expand(jac2 - (b - c)) == 0
assert sp.expand((b - c)**2 - (b + c)**2 + 4*b*c) == 0
assert sp.expand(a**3 + b**3 + c**3 - e1**3 + 3*e1*e2 - 3*e3) == 0

# ---- Number of coefficients through a total degree ---------------------------
g2, g3 = pair_permutations("AAB"), pair_permutations("AAA")
print("Coefficients through total degree N: unrestricted, A2B, A3")
for top in (2, 3, 4, 5, 10, 20):
    full = sum(1 for k in range(top + 1) for _ in exponents(3, k))
    n2 = sum(orbit_count(g2, k) for k in range(top + 1))
    n3 = sum(orbit_count(g3, k) for k in range(top + 1))
    print(f"  N={top}: {full}, {n2}, {n3}; ratios {full/n2:.3f}, {full/n3:.3f}")

# ---- Invariants at single geometries -----------------------------------------
range_a3 = np.array([2.0, 2.0, 2.0])
range_a2b = np.array([3.0, 2.0, 2.0])
r3 = np.array([[1.6, 1.7, 1.9]])
y3 = np.exp(-r3 / range_a3)
v3 = [float(v[0]) for _, v in inv_a3(y3)[0]]
roots = np.roots([1, -v3[0], v3[1], -v3[2]])
recovered = np.sort(-2.0 * np.log(roots.real))
assert np.allclose(recovered, np.sort(r3[0]), atol=1e-7)
r2 = np.array([[2.8, 1.8, 2.0]])
y2 = np.exp(-r2 / range_a2b)
v2 = [float(v[0]) for _, v in inv_a2b(y2)[0]]


def s_before_after(ranges):
    """Sum of the two AB variables before and after exchange of the A atoms."""
    return [float(inv_a2b(np.exp(-r / ranges))[0][1][1][0])
            for r in (r2, r2[:, [0, 2, 1]])]


good = s_before_after(range_a2b)
bad = s_before_after(np.array([3.0, 2.0, 2.2]))
assert abs(good[0] - good[1]) < 1e-12      # equal ranges: rounding only
assert abs(bad[0] - bad[1]) > 1e-6         # unequal ranges: far above rounding
print("A3 distances (bohr):", r3[0], " range 2.0 bohr")
print("  y:", np.round(y3[0], 6), " e1,e2,e3:", np.round(v3, 6))
print("  distances from cubic roots (bohr):", np.round(recovered, 6))
print("A2B distances AA,AB,AB (bohr):", r2[0], " ranges (bohr):", range_a2b)
print("  y:", np.round(y2[0], 6), " x,s,q:", np.round(v2, 6))
print(f"  s before/after A swap, equal AB ranges: {good[0]:.6f}, {good[1]:.6f}")
print(f"  s before/after A swap, AB ranges 2.0 and 2.2: {bad[0]:.6f}, {bad[1]:.6f}")


# ---- Electronic energies ------------------------------------------------------
def molecule(r, symbols, basis, charge):
    r01, r02, r12 = r
    x = (r01**2 + r02**2 - r12**2) / (2 * r01)
    h = np.sqrt(r02**2 - x**2)
    places = [(0, 0, 0), (r01, 0, 0), (x, h, 0)]
    return gto.M(atom=list(zip(symbols, places)), basis=basis, charge=charge,
                 unit="Bohr", verbose=0)


def energy_h3(r):
    """Full CI for two electrons: diagonalize in the space of orbital products."""
    mol = molecule(r, "HHH", "cc-pvdz", 1)
    val, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    orth = vec / np.sqrt(val)
    n = len(val)
    core = orth.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ orth
    rep = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"),
                    orth, orth, orth, orth, optimize=True)
    ham = np.kron(core, np.eye(n)) + np.kron(np.eye(n), core)
    ham += rep.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    low = eigh(ham, eigvals_only=True, subset_by_index=[0, 0])[0]
    return low + mol.energy_nuc()


def energy_water(r):
    mf = scf.RHF(molecule(r, "HHO", "6-31g", 0))
    mf.conv_tol = 1e-11
    energy = mf.kernel()
    assert mf.converged
    return energy


check = scf.RHF(molecule(r3[0], "HHH", "cc-pvdz", 1)).run()
assert abs(fci.FCI(check).kernel()[0] - energy_h3(r3[0])) < 1e-7


def predict(r, ranges, invariants, top, scale, coef):
    prim, sec = invariants(np.exp(-r / ranges))
    return module_basis(prim, sec, set(range(top + 1))) / scale @ coef


def fit(r, energy, ranges, invariants, top):
    prim, sec = invariants(np.exp(-r / ranges))
    design = module_basis(prim, sec, set(range(top + 1)))
    scale = np.linalg.norm(design, axis=0)
    coef, _, rank, _ = np.linalg.lstsq(design / scale, energy, rcond=None)
    assert rank == design.shape[1]
    return lambda q: predict(q, ranges, invariants, top, scale, coef), rank


def rms(x):
    return 1e6 * np.sqrt(np.mean(x**2))


# ---- Fits of the two surfaces --------------------------------------------------
jobs = [("H3+ full CI/cc-pVDZ", energy_h3, g3, inv_a3, range_a3, r3[0],
         [1.4, 1.4, 1.4], [2.2, 2.2, 2.2], 60, 30, (2, 3, 4, 5)),
        ("H2O RHF/6-31G", energy_water, g2, inv_a2b, range_a2b, r2[0],
         [2.4, 1.6, 1.6], [3.0, 2.2, 2.2], 50, 20, (2, 3, 4))]
for name, energy, images, invariants, ranges, r_one, lo, hi, ntrain, ntest, tops in jobs:
    one = [energy(r_one[g]) for g in images]
    assert np.ptp(one) < 1e-8
    r_all = rng.uniform(lo, hi, (ntrain + ntest, 3))
    e_all = np.array([energy(r) for r in r_all])
    r_fit, e_fit = r_all[:ntrain], e_all[:ntrain]
    r_test, e_test = r_all[ntrain:], e_all[ntrain:]
    print(f"{name}: {ntrain} fit points, {ntest} test points")
    print(f"  distance box (bohr): {lo} to {hi}")
    print(f"  energy at {r_one} bohr: {one[0]:.6f} hartree")
    print(f"  energy spread of all points: {np.ptp(e_all):.6f} hartree")
    errors = []
    for top in tops:
        model, number = fit(r_fit, e_fit, ranges, invariants, top)
        errors.append(rms(model(r_test) - e_test))
        print(f"  degree {top}: {number} coefficients, test rms "
              f"{errors[-1]:.3f} microhartree")
        if top == 4:
            symmetric = model
    assert errors[-1] < 0.2 * errors[0]
    free, number = fit(r_fit, e_fit, ranges, unrestricted, 4)
    r_copies = np.vstack([r_fit[:, g] for g in images])
    copied, _ = fit(r_copies, np.tile(e_fit, len(images)), ranges, unrestricted, 4)
    gap = np.max(np.abs(copied(r_test) - symmetric(r_test)))
    assert gap < 1e-8
    asym_free = np.max(np.ptp([free(r_test[:, g]) for g in images], axis=0))
    asym_sym = np.max(np.ptp([symmetric(r_test[:, g]) for g in images], axis=0))
    assert asym_sym < 1e-9 and asym_free > 1e-7
    print(f"  unrestricted degree 4: {number} coefficients, test rms "
          f"{rms(free(r_test) - e_test):.3f} microhartree")
    print(f"  its largest change under exchange: {1e6*asym_free:.3f} microhartree")
    print(f"  invariant fit vs fit to all copies: {1e6*gap:.1e} microhartree")

print("all tests passed")
```

Running it gives:

```
A2B: group order 2, reflections 1
  primary degrees [1, 1, 2], secondary degrees [0]
  invariants of degree 0..6: [1, 2, 4, 6, 9, 12, 16]
A3: group order 6, reflections 3
  primary degrees [1, 2, 3], secondary degrees [0]
  invariants of degree 0..6: [1, 1, 2, 3, 4, 5, 7]
A3, e3^2 as primary: group order 6, reflections 3
  primary degrees [1, 2, 6], secondary degrees [0, 3]
  invariants of degree 0..6: [1, 1, 2, 3, 4, 5, 7]
A2B2: group order 4, reflections 0
  primary degrees [1, 1, 1, 2, 2, 2], secondary degrees [0, 3]
  invariants of degree 0..6: [1, 3, 9, 20, 42, 78, 138]
Coefficients through total degree N: unrestricted, A2B, A3
  N=2: 10, 7, 4; ratios 1.429, 2.500
  N=3: 20, 13, 7; ratios 1.538, 2.857
  N=4: 35, 22, 11; ratios 1.591, 3.182
  N=5: 56, 34, 16; ratios 1.647, 3.500
  N=10: 286, 161, 67; ratios 1.776, 4.269
  N=20: 1771, 946, 358; ratios 1.872, 4.947
A3 distances (bohr): [1.6 1.7 1.9]  range 2.0 bohr
  y: [0.449329 0.427415 0.386741]  e1,e2,e3: [1.263485 0.531123 0.074274]
  distances from cubic roots (bohr): [1.6 1.7 1.9]
A2B distances AA,AB,AB (bohr): [2.8 1.8 2. ]  ranges (bohr): [3. 2. 2.]
  y: [0.393241 0.40657  0.367879]  x,s,q: [0.393241 0.774449 0.149569]
  s before/after A swap, equal AB ranges: 0.774449, 0.774449
  s before/after A swap, AB ranges 2.0 and 2.2: 0.809460, 0.809113
H3+ full CI/cc-pVDZ: 60 fit points, 30 test points
  distance box (bohr): [1.4, 1.4, 1.4] to [2.2, 2.2, 2.2]
  energy at [1.6 1.7 1.9] bohr: -1.328196 hartree
  energy spread of all points: 0.031993 hartree
  degree 2: 4 coefficients, test rms 737.124 microhartree
  degree 3: 7 coefficients, test rms 47.965 microhartree
  degree 4: 11 coefficients, test rms 5.641 microhartree
  degree 5: 16 coefficients, test rms 1.072 microhartree
  unrestricted degree 4: 35 coefficients, test rms 8.268 microhartree
  its largest change under exchange: 51.318 microhartree
  invariant fit vs fit to all copies: 1.7e-08 microhartree
H2O RHF/6-31G: 50 fit points, 20 test points
  distance box (bohr): [2.4, 1.6, 1.6] to [3.0, 2.2, 2.2]
  energy at [2.8 1.8 2. ] bohr: -75.969869 hartree
  energy spread of all points: 0.068481 hartree
  degree 2: 7 coefficients, test rms 1772.214 microhartree
  degree 3: 13 coefficients, test rms 248.636 microhartree
  degree 4: 22 coefficients, test rms 89.456 microhartree
  unrestricted degree 4: 35 coefficients, test rms 80.034 microhartree
  its largest change under exchange: 103.232 microhartree
  invariant fit vs fit to all copies: 2.3e-07 microhartree
all tests passed
```
